# McLachlan's first-order correction to Hückel spin populations in π radicals, part 1

(Sections cited here and not found follow in the second part.)

The EPR spectrum of a planar hydrocarbon radical is split by its protons. A proton in the molecular plane sits in the node of the π system, and its isotropic coupling follows the McConnell relation $a_{\mathrm H}=Q\rho_r$, where $\rho_r$ is the π spin population of the carbon $r$ that carries it and $Q$ is a negative constant. Hückel theory puts the unpaired electron in one orbital $\psi_0$ and gives $\rho_r=c_{0r}^2$. In allyl this orbital has a node at the central carbon, so the central proton should be invisible. It is seen, with a coupling of roughly 0.4 mT and of the sign opposite to the terminal couplings, which means that the central carbon carries negative spin. No square of a coefficient is negative, so the paired electrons must be involved. The unpaired electron has an exchange interaction only with electrons of its own spin, and it draws them towards the atoms where it resides. McLachlan's method is the first-order treatment of this effect.

## Setting and assumptions

Rydberg atomic units are used: energies in Ry, lengths in bohr, $e^2=2$. Spin is labelled $\uparrow,\downarrow$, so that $\alpha_r$ and $\beta$ keep their Hückel meanings, with $\beta<0$. All matrices are real.

**A1.** The basis is $N$ orthonormal π orbitals $\chi_r$ with zero differential overlap. The electron repulsion is
$$\hat W=\tfrac12\sum_{rt}\sum_{\sigma\tau}\gamma_{rt}\,a^\dagger_{r\sigma}a^\dagger_{t\tau}a_{t\tau}a_{r\sigma},\qquad\gamma_{rt}=\gamma_{tr}>0 .$$

**A2.** The Hückel matrix $H$ has orbitals $\psi_k=\sum_r c_{kr}\chi_r$ and energies $\varepsilon_k$. The radical has $n+1$ up and $n$ down electrons. The $n$ lowest orbitals form the set $D$, the next is the singly occupied orbital (SOMO), index $0$, and the rest form the set $V$. The SOMO is nondegenerate, $\varepsilon_i<\varepsilon_0<\varepsilon_a$ for $i\in D$, $a\in V$. Degeneracies inside $D$ or inside $V$ are allowed. Write $\rho^0_r=c_{0r}^2$.

**A3.** $H$ stands for a weighted mean of the two unrestricted Fock matrices built from the Hückel orbitals, $H=(1-\theta)F^\uparrow+\theta F^\downarrow$, for some fixed $\theta$ between 0 and 1. Hückel theory has one matrix and unrestricted theory has two, so some such identification cannot be avoided.

**A4.** In the exchange matrix of the SOMO only one-centre terms are kept, with one value $\gamma$ for all atoms. Define $\lambda=-\gamma/(2\beta)>0$.

For one spin, the atom–atom polarizability is
$$\pi^\sigma_{rs}=2\sum_{i\in\mathrm{occ}(\sigma)}\ \sum_{a\in\mathrm{virt}(\sigma)}\frac{c_{ir}c_{is}c_{ar}c_{as}}{\varepsilon_i-\varepsilon_a},\tag{1}$$
with $\mathrm{occ}(\uparrow)=D\cup\{0\}$ and $\mathrm{occ}(\downarrow)=D$. The symbol $P_m[M]$ denotes the projector on the $m$ lowest eigenvectors of a matrix $M$. A hydrocarbon is alternant if its atoms divide into starred and unstarred ones with bonds only between the classes and all $\alpha_r$ equal, set to zero.

## The theorem

**Theorem.** Under A1–A4:

(a) To first order in the interaction, the unrestricted Hartree–Fock (UHF) spin populations are
$$\rho_r=\rho^0_r-\gamma\sum_s\big[\theta\,\pi^\uparrow_{rs}+(1-\theta)\,\pi^\downarrow_{rs}\big]\rho^0_s,\qquad\sum_r\rho_r=1.\tag{2}$$
The case $\theta=0$ is McLachlan's formula: with $\pi_{rs}=2\pi^\downarrow_{rs}$,
$$\rho_r=c_{0r}^2+\lambda\sum_s\beta\pi_{rs}\,c_{0s}^2 .\tag{3}$$

(b) For a neutral odd alternant radical (2) does not depend on $\theta$. For the anion and cation of an even alternant, $\rho(\text{anion},\theta)=\rho(\text{cation},1-\theta)$.

(c) The correction is the sum of a $\theta$-independent spin polarization ($D\to V$ terms) and a reshaping of the singly occupied orbital ($D\to0$ and $0\to V$ terms).

(d) In a connected neutral odd alternant radical every unstarred atom has $\rho_r<0$.

(e) Let $H'$ be $H$ with $\alpha_r'=\alpha_r+2\lambda\beta c_{0r}^2$, and $c'_{ir}$ its orbitals. While its levels $n$ and $n+1$ stay apart,
$$\rho^{\mathrm{diag}}_r=c_{0r}^2+\sum_{i=1}^{n}\big(c'^{\,2}_{ir}-c_{ir}^2\big)\tag{4}$$
sums to exactly 1 and equals (3) up to terms of order $\lambda^2$.

## Lemmas

**Lemma 1 (Fock matrices).** For a determinant with density matrices $P^\sigma_{rs}=\langle a^\dagger_{s\sigma}a_{r\sigma}\rangle$ and $P=P^\uparrow+P^\downarrow$,
$$F^\sigma=h+G^\sigma,\qquad G^\sigma_{rs}=\delta_{rs}\sum_t\gamma_{rt}P_{tt}-\gamma_{rs}P^\sigma_{rs}.$$
At the Hückel densities, $F^\downarrow-F^\uparrow=K$ with $K_{rs}=\gamma_{rs}c_{0r}c_{0s}$.

*Proof.* In a determinant a two-particle expectation value factorizes into a direct and an exchange product, $\langle a^\dagger_{r\sigma}a^\dagger_{t\tau}a_{t\tau}a_{r\sigma}\rangle=P^\sigma_{rr}P^\tau_{tt}-\delta_{\sigma\tau}(P^\sigma_{rt})^2$. The minus sign comes from the extra transposition of fermion operators, and $\delta_{\sigma\tau}$ from the fact that each orbital has a definite spin. With core matrix $h$,
$$E=\sum_{rs}h_{rs}P_{rs}+\tfrac12\sum_{rt}\gamma_{rt}P_{rr}P_{tt}-\tfrac12\sum_\sigma\sum_{rs}\gamma_{rs}(P^\sigma_{rs})^2 .$$
The Fock matrix is $F^\sigma_{rs}=\partial E/\partial P^\sigma_{rs}$. Both interaction terms are quadratic, so differentiation cancels each factor $\tfrac12$ and gives the stated form. The energy is stationary under rotations between occupied and empty orbitals when $F^\sigma$ has no occupied–empty elements, that is when $[F^\sigma,P^\sigma]=0$. In the difference $F^\downarrow-F^\uparrow$ the core and Coulomb terms cancel, leaving $\gamma_{rs}(P^\uparrow_{rs}-P^\downarrow_{rs})$, and at the Hückel densities $P^\uparrow_{rs}-P^\downarrow_{rs}=c_{0r}c_{0s}$. $\square$

Combining this with A3, $H=F^\uparrow+\theta K=F^\downarrow-(1-\theta)K$. The two spins therefore see $H+V^\sigma$ with
$$V^\uparrow=-\theta K,\qquad V^\downarrow=+(1-\theta)K,\qquad V^\uparrow-V^\downarrow=-K.\tag{5}$$
The up electrons are stabilized relative to the down electrons wherever the SOMO is large.

**Lemma 2 (linear response).** Let the levels $m$ and $m+1$ of $H$ be separated by a gap. Then $P_m[H+V]$ is analytic in $V$ as long as the gap stays open. Its first-order change has, in the eigenbasis of $H$, only occupied–empty elements $x_{ia}=V_{ia}/(\varepsilon_i-\varepsilon_a)$, so that
$$\delta P_{rr}=2\sum_{i,a}x_{ia}\,c_{ir}c_{ar}.\tag{6}$$
For diagonal $V_{st}=\delta_{st}\,\delta\alpha_s$ this is $\delta P_{rr}=\sum_s\pi^\sigma_{rs}\,\delta\alpha_s$. The matrix $\pi^\sigma$ is symmetric, negative semidefinite, and $\sum_r\pi^\sigma_{rs}=0$.

*Proof.* The projector is $\frac1{2\pi i}\oint(z-H-V)^{-1}dz$ on a contour around the $m$ lowest levels, and the integrand is analytic in $V$ while no level touches the contour. Write $P=P_0+\delta P$. From $P^2=P$, first order gives $\delta P=P_0\,\delta P+\delta P\,P_0$. An occupied–occupied element then obeys $\delta P_{ij}=2\delta P_{ij}$ and an empty–empty one $\delta P_{ab}=0$, so both vanish. From $[H+V,P]=0$, first order gives $[H,\delta P]+[V,P_0]=0$. The $(i,a)$ element of the first commutator is $(\varepsilon_i-\varepsilon_a)\delta P_{ia}$. That of the second is $(VP_0)_{ia}-(P_0V)_{ia}=0-V_{ia}$. Hence $\delta P_{ia}=x_{ia}$. Going back to atoms, $\delta P_{rr}=\sum_{i,a}x_{ia}(c_{ir}c_{ar}+c_{ar}c_{ir})$, which is (6); the factor 2 counts the $(i,a)$ and $(a,i)$ elements and has nothing to do with spin. For diagonal $V$, $V_{ia}=\sum_s c_{is}c_{as}\delta\alpha_s$, and (1) follows. With $v^{ia}_r=c_{ir}c_{ar}$, $\pi^\sigma=2\sum v^{ia}(v^{ia})^{T}/(\varepsilon_i-\varepsilon_a)$, a sum of symmetric rank-one matrices with negative weights. Orthogonality gives $\sum_r v^{ia}_r=0$. $\square$

No denominator between two occupied levels appears, which is why degeneracies inside $D$ are harmless.

**Lemma 3 (difference of the polarizabilities).**
$$\pi^\uparrow_{rs}-\pi^\downarrow_{rs}=2c_{0r}c_{0s}\sum_{k\ne0}\frac{c_{kr}c_{ks}}{\varepsilon_0-\varepsilon_k}=\frac{\partial c_{0r}^2}{\partial\alpha_s}.$$

*Proof.* The pairs in $\pi^\uparrow$ are $D\to V$ and $0\to V$; those in $\pi^\downarrow$ are $D\to V$ and $D\to0$. The $D\to V$ sums cancel. The $0\to V$ terms have denominators $\varepsilon_0-\varepsilon_a$. The $D\to0$ terms enter with a minus sign, and $-1/(\varepsilon_i-\varepsilon_0)=1/(\varepsilon_0-\varepsilon_i)$. Together they run over all $k\neq0$. The second equality holds because $c_{0r}^2=(P_{n+1}-P_n)_{rr}$ and Lemma 2 applies to each projector. $\square$

**Lemma 4 (pairing).** For an alternant let $S$ be diagonal with $s_r=+1$ on starred and $-1$ on unstarred atoms. Then (i) each orbital $k$ has a partner $\bar k$ with $\varepsilon_{\bar k}=-\varepsilon_k$ and $c_{\bar kr}=s_rc_{kr}$; (ii) for any diagonal $V$, $P_m[H+V]_{rr}=1-P_{N-m}[H-V]_{rr}$; (iii) in a neutral odd alternant radical, $N=2n+1$, the SOMO has $\varepsilon_0=0$ and vanishes on the unstarred atoms, and $P_{rr}=1$ on every atom.

*Proof.* $(SHS)_{rs}=s_rs_sH_{rs}=-H_{rs}$, since only elements between the classes are nonzero. If $Hc=\varepsilon c$ then $HSc=-SHc=-\varepsilon Sc$, which is (i). For diagonal $V$, $SVS=V$, so $S(H+V)S=-(H-V)$. The $m$ lowest eigenvectors of $H+V$ are thus mapped to the $m$ highest of $H-V$, whose projector is $1-P_{N-m}[H-V]$, and $S$ does not alter diagonal elements because $s_r^2=1$. This is (ii). For (iii), the spectrum is symmetric with an odd number of levels, so the middle level $n+1$ is zero, and by A2 it is the only zero level. Star the larger class, with $N_*$ atoms against $N_\circ$. A vector supported on starred atoms is annihilated by $H$ if its coefficients around each unstarred atom sum to zero. These are $N_\circ$ equations for $N_*$ unknowns and have at least $N_*-N_\circ\ge1$ solutions. Uniqueness makes this solution the SOMO. Finally (ii) with $V=0$, $m=n$ reads $P_n[H]_{rr}+P_{n+1}[H]_{rr}=1$, which is $P^\downarrow_{rr}+P^\uparrow_{rr}=1$. $\square$

## Proof of the theorem

**(a)** To give "first order" a meaning, scale the part of the interaction not contained in $H$ by $g$:
$$F^\sigma(g)=H+g\big[G^\sigma(P^\uparrow,P^\downarrow)-G^{\mathrm{ref}}\big],\qquad G^{\mathrm{ref}}=(1-\theta)G^\uparrow_0+\theta G^\downarrow_0,$$
where $G^\sigma_0$ is evaluated at the Hückel densities. At $g=1$ this is the UHF problem, by A3. The self-consistency condition is $P^\uparrow=P_{n+1}[F^\uparrow]$, $P^\downarrow=P_n[F^\downarrow]$. At $g=0$ the right-hand sides do not depend on $P^\sigma$, so for small $g$ the iteration is a contraction and has one solution near the Hückel densities, with $\delta P^\sigma=O(g)$. Since $G^\sigma$ is linear in the densities, $F^\sigma=H+gV^\sigma+g\,G^\sigma(\delta P^\uparrow,\delta P^\downarrow)$, and the last term is $O(g^2)$. All feedback, of charge as well as of spin, is therefore second order. To first order, and setting $g=1$,
$$\rho_r=\rho_r^0+\delta P^\uparrow_{rr}[-\theta K]-\delta P^\downarrow_{rr}[(1-\theta)K].\tag{7}$$
Under A4, $K_{rs}=\delta_{rs}\gamma\rho^0_r$. Lemma 2 gives $\delta P^\uparrow_{rr}=-\theta\gamma\sum_s\pi^\uparrow_{rs}\rho^0_s$ and $\delta P^\downarrow_{rr}=+(1-\theta)\gamma\sum_s\pi^\downarrow_{rs}\rho^0_s$. The difference is (2), and the sum rule of Lemma 2 gives $\sum_r\rho_r=\sum_rc_{0r}^2=1$. For $\theta=0$, $-\gamma\pi^\downarrow=-\tfrac\gamma2\pi=\lambda\beta\pi$, because $\lambda\beta=-\gamma/2$. This is (3). Here $\pi$ is the ordinary polarizability of the closed shell of $2n$ electrons that fills $D$, and $\beta\pi_{rs}$ is dimensionless with a positive diagonal.

**(b)** For a neutral odd alternant, the factor $c_{0r}c_{0s}$ in Lemma 3 vanishes unless both atoms are starred. Then partners have $c_{\bar kr}c_{\bar ks}=c_{kr}c_{ks}$ and denominators $0-\varepsilon_{\bar k}=-(0-\varepsilon_k)$, so they cancel in pairs. Thus $\pi^\uparrow=\pi^\downarrow$ and $\theta$ drops out.

For an even alternant, $N=2m$, the anion has SOMO $m+1$ and the cation has SOMO $m$. These are partners, so $\rho^0$ is the same. The down electrons of the anion and the up electrons of the cation both fill orbitals $1,\dots,m$, so $\pi^\downarrow_{\mathrm{an}}=\pi^\uparrow_{\mathrm{cat}}$. In $\pi^\uparrow_{\mathrm{an}}$ the pairs are $i\le m+1$, $a\ge m+2$. Replace $(i,a)$ by $(\bar a,\bar i)$, for which $\bar a\le m-1$, $\bar i\ge m$; these are the pairs of $\pi^\downarrow_{\mathrm{cat}}$. The numerator acquires $s_r^2s_s^2=1$ and the denominator is $\varepsilon_{\bar a}-\varepsilon_{\bar i}=\varepsilon_i-\varepsilon_a$. So $\pi^\uparrow_{\mathrm{an}}=\pi^\downarrow_{\mathrm{cat}}$, and exchanging the two polarizabilities in (2) exchanges $\theta$ and $1-\theta$.

**(c)** With $x^\sigma_{pq}=V^\sigma_{pq}/(\varepsilon_p-\varepsilon_q)$, equations (6) and (7) give
$$\delta\rho_r=2\sum_{i\in D,\,a\in V}(x^\uparrow_{ia}-x^\downarrow_{ia})c_{ir}c_{ar}+2c_{0r}\Big[\sum_{a\in V}x^\uparrow_{0a}c_{ar}-\sum_{i\in D}x^\downarrow_{i0}c_{ir}\Big].\tag{8}$$
By (5), $x^\uparrow_{ia}-x^\downarrow_{ia}=-K_{ia}/(\varepsilon_i-\varepsilon_a)$, free of $\theta$. To interpret the bracket, note that the up space, of dimension $n+1$, contains a unit vector $u$ orthogonal to the down space, of dimension $n$. It obeys $P^\uparrow u=u$ and $P^\downarrow u=0$, so $Pu=u$: it is a natural orbital of occupation exactly 1. In the Hückel basis $P$ is diagonal at zeroth order with entries $n_k=2,1,0$. Its first-order elements with the SOMO are $\delta P_{0a}=x^\uparrow_{0a}$ (for down spin both orbitals are empty) and $\delta P_{i0}=x^\downarrow_{i0}$ (for up spin both are occupied). Perturbation theory for the nondegenerate eigenvalue 1 gives
$$u=\psi_0+\sum_{k\neq0}\frac{\delta P_{k0}}{1-n_k}\psi_k=\psi_0+\sum_ax^\uparrow_{0a}\psi_a-\sum_ix^\downarrow_{i0}\psi_i .$$
The first-order change of $u_r^2$ is the second term of (8). Added to $c_{0r}^2$, that term gives, to first order, the spin density of a restricted determinant with a modified singly occupied orbital. The term vanishes wherever $c_{0r}=0$, so at first order only the $D\to V$ term can put spin on a node.

**(d)** Let $r$ be unstarred and $s$ starred, and $G(z)=(z-H)^{-1}$, so $G_{rs}(z)=\sum_kw_k/(z-\varepsilon_k)$ with $w_k=c_{kr}c_{ks}$. Since $c_{0r}=0$, $w_0=0$ and there is no pole at the origin. Integrate $G_{rs}^2=\sum_{kl}w_kw_l/[(z-\varepsilon_k)(z-\varepsilon_l)]$ up the imaginary axis and back along a large semicircle in the left half-plane. This path is counterclockwise and encloses the negative levels, which are $D$. The arc contributes nothing, as $G_{rs}^2$ falls at least as $z^{-2}$. If both $k,l\in D$, the two residues $\pm w_kw_l/(\varepsilon_k-\varepsilon_l)$ cancel, and a double pole with a constant numerator has no residue. If one index is $i\in D$ and the other $a\in V$, the residue is $w_iw_a/(\varepsilon_i-\varepsilon_a)$, occurring twice. The sum is (1), whose $D\to0$ terms vanish with $w_0$. With $dz=i\,dy$,
$$\pi^\downarrow_{rs}=\frac1{2\pi}\int_{-\infty}^{\infty}G_{rs}(iy)^2\,dy .$$
Now $G(z)=(z+H)(z^2-H^2)^{-1}$. The matrix $H^2$ connects only atoms of the same class, and so does $(z^2-H^2)^{-1}$, which is real at $z^2=-y^2$. An element between the classes can come only from the factor $H$, so $G_{rs}(iy)$ is real and the integral is nonnegative. It is strictly positive: in $G_{rs}=\sum_p(H^p)_{rs}/z^{p+1}$ the first nonzero term is $\beta^p$ times the number of shortest paths from $r$ to $s$, so $G_{rs}$ is not identically zero. Since $\rho^0_r=0$ and $\rho_s^0\geq0$ lives on starred atoms, $\rho_r=-\gamma\sum_s\pi^\downarrow_{rs}\rho^0_s<0$.

**(e)** For $\theta=0$ the up orbitals are unperturbed and $\delta\rho_r=-\delta P^\downarrow_{rr}[+K]$. The first-order response is linear in the perturbation, so $-\delta P^\downarrow[+K]=\delta P^\downarrow[-K]$. The matrix $H-K$ has diagonal $\alpha_r-\gamma c_{0r}^2=\alpha_r+2\lambda\beta c_{0r}^2$, so it is $H'$. The sum in (4) is $P_n[H']_{rr}-P_n[H]_{rr}$, which by Lemma 2 is an analytic function of $\lambda$ with linear term $\delta P^\downarrow[-K]$. Both projectors have trace $n$, so the sum over atoms of (4) is 1 at any $\lambda$. $\blacksquare$

The same argument for $\theta=1$ needs no change of sign, since $V^\uparrow=-K$ acts on $n+1$ orbitals and the down orbitals are unperturbed:
$$\rho^{\mathrm{diag},1}_r=\sum_{i=1}^{n+1}c'^{\,2}_{ir}-\sum_{i=1}^{n}c_{ir}^2.\tag{9}$$

## Remarks

**What (4) represents.** Formula (4) has the look of the spin density of a determinant with $n$ polarized up orbitals $c'_i$, an untouched SOMO and $n$ unperturbed down orbitals. In general that set is not orthonormal, because the $c_i'$ contain some $\psi_0$ unless symmetry forbids it, and in a true determinant mixing of $D$ with the SOMO cannot change the up density. The consistent reading is the one in the proof: $H=F^\uparrow$, with the response of the down electrons computed under a reversed sign.

**Factors of two.** The shift is $2\lambda\beta c_{0r}^2$ and the sum in (4) counts one electron per orbital, whereas $\pi$ in (3) counts two electrons per orbital and multiplies $\lambda$. Using total charges $2\sum c^2$ in (4) doubles the correction. Because $\beta<0$, the shift lowers $\alpha_r$.

This part has proved that McLachlan's formula (3) is the $\theta=0$ case of the first-order UHF spin populations, and that the single diagonalization (4) agrees with it up to terms of order $\lambda^2$. What remains is to examine the error and limits of (4), the choice of $\theta$, the meaning of $\gamma$ and spin contamination, and to work through allyl, benzyl and the butadiene ions.
